# How Fermi-step smearing biases the grand potential and free energy, part 2

Smoothing the Fermi step over a width $\sigma$ (an energy) shifts the grand potential by the bias $\Omega_\sigma-\Omega_0$. The spectrum is fixed, with spin-summed density of states $g(\varepsilon)$ per cell. With $(z)_+=z\,\theta(z)$ and $\theta$ the unit step,
$$N_0(\mu)=\int g(\varepsilon)\,\theta(\mu-\varepsilon)\,d\varepsilon,\qquad \Omega_0(\mu)=-\int g(\varepsilon)\,(\mu-\varepsilon)_+\,d\varepsilon .$$

The broadening function $\tilde\delta(y)$ has $M_n=\int y^n\,\tilde\delta(y)\,dy$, $A_n=\int|y|^n\,|\tilde\delta(y)|\,dy$ and $M_0=1$. With $x=(\mu-\varepsilon)/\sigma$, the occupation is $f(x)=\int_{-\infty}^{x}\tilde\delta(y)\,dy$ and the entropy (Lemma 1) is $s(x)=-\int_{-\infty}^{x}y\,\tilde\delta(y)\,dy$. Then $N_\sigma=\int g f\,d\varepsilon$, $E_\sigma=\int g\,\varepsilon f\,d\varepsilon$, $S_\sigma=\int g\,s\,d\varepsilon$, $F_\sigma=E_\sigma-\sigma S_\sigma$, $\Omega_\sigma=F_\sigma-\mu N_\sigma$.

**Theorem.** (A) Always,
$$\Omega_\sigma(\mu)=\int\tilde\delta(y)\,\Omega_0(\mu-\sigma y)\,dy .$$
(B) If $g$ is $p-1$ times continuously differentiable on $I=[\mu-d,\mu+d]$,
$$\Omega_\sigma(\mu)-\Omega_0(\mu)=\sum_{n=1}^{p}T_n+R_p,\qquad T_1=\sigma M_1N_0(\mu),\qquad T_n=-\frac{(-\sigma)^nM_n}{n!}\,g^{(n-2)}(\mu)\quad(n\ge2),$$
$$|R_p|\le\frac{\sigma^{p+1}A_{p+1}}{(p+1)!}\sup_I|g^{(p-1)}|+\int_{|y|>d/\sigma}|\tilde\delta(y)|\,\big|\Omega_0(\mu-\sigma y)-P_p(-\sigma y)\big|\,dy ,$$
with $P_p$ the degree-$p$ Taylor polynomial of $z\mapsto\Omega_0(\mu+z)$; the last integral is the tail.

*Remark 2.* If $\tilde\delta\ge0$ and $M_1=0$, the bias is never positive.

**Corollary 1.** $N_\sigma=-\partial\Omega_\sigma/\partial\mu$, $S_\sigma=-\partial\Omega_\sigma/\partial\sigma$; for smooth $g$,
$$N_\sigma-N_0\sim\sum_{n\ge1}\frac{(-\sigma)^nM_n}{n!}g^{(n-1)}(\mu),\qquad-\sigma S_\sigma\sim\sum_{n\ge1}nT_n .$$

**Corollary 2.** Let $M_1=0$, $g(\mu_0)>0$, $n$ the order of the first non-zero moment, $\Delta=\Omega_\sigma-\Omega_0$. At fixed $N=N_0(\mu_0)$, with $N_\sigma(\mu_0+\delta\mu)=N$ and $E_0=\Omega_0(\mu_0)+\mu_0N$,
$$\delta\mu=\frac{\Delta'}{g}+O(\sigma^{2n}),\qquad F_\sigma-E_0=\Delta+\frac{\Delta'^2}{2g}+O(\sigma^{3n}),\qquad\frac{dF_\sigma}{d\sigma}\bigg|_N=-S_\sigma .$$
Its proof uses
$$F_\sigma-E_0=-\tfrac12g\,\delta\mu^2-\tfrac16g'\delta\mu^3+\Delta+\Delta'\delta\mu+\tfrac12\Delta''\delta\mu^2+O(\sigma^{4n}).$$

**Corollary 3.** Then $F_\sigma-E_0\sim\sum_{m\ge n}a_m\sigma^m$, and
$$E_\sigma-E_0\sim\sum_{m\ge n}(1-m)a_m\sigma^m,\qquad\frac{E_\sigma+(n-1)F_\sigma}{n}-E_0\sim\sum_{m>n}\frac{n-m}{n}\,a_m\sigma^m .$$

*Mean field.* A repulsion $\tfrac12Un^2$ per cell (here $n$ is the electron number) gives $m=\mu-Un$, with zero-width solution $m_0$, and the bias
$$\Delta(m_0)+\frac{U\Delta'^2}{2(1+Ug)}+O(\sigma^{3n}).$$

*Broadening functions*, with $\gamma(u)=e^{-u^2}/\sqrt\pi$:

- Fermi–Dirac (FD): $\sigma=k_BT$, $f=1/(1+e^{-x})$, $M_{2k}=2(2k)!\,\eta(2k)$, $\eta(w)=\sum_{j\ge1}(-1)^{j-1}/j^w$; $n=2$.
- Gaussian: $\gamma(y)$; $n=2$.
- Methfessel–Paxton (MP1): $(\tfrac32-y^2)\gamma(y)$; $n=4$.
- Marzari–Vanderbilt (MV): $(2-\sqrt2\,y)\,\gamma(y-a)$, $a=1/\sqrt2$; $n=3$.
- Shifted Gaussian: $\gamma(y-b)$, $b=\tfrac12$.

## The model for the examples

A one-dimensional tight-binding chain has $\varepsilon_k=-2t\cos k$, $-\pi<k\le\pi$, with two spins, all quantities per site. For $|\mu|<2t$ the Fermi wave number obeys $\mu=-2t\cos k_F$. Then $N_0=2\cdot2k_F/(2\pi)=2k_F/\pi$ and
$$\Omega_0=\frac{2}{2\pi}\int_{-k_F}^{k_F}(-2t\cos k-\mu)\,dk=\frac2\pi(-2t\sin k_F-\mu k_F).$$
Below the band $\Omega_0=0$, and above it $\Omega_0=-2\mu$. From $d\mu/dk_F=2t\sin k_F=\sqrt{4t^2-\mu^2}$ follows $g(\varepsilon)=2/(\pi\sqrt{4t^2-\varepsilon^2})$. Its logarithmic derivative gives $(4t^2-\varepsilon^2)g'=\varepsilon g$. Insert $\varepsilon=\mu+h$ and $g=\sum_nc_nh^n$ with $c_n=g^{(n)}(\mu)/n!$. The coefficient of $h^n$ is $(4t^2-\mu^2)(n+1)c_{n+1}-2\mu nc_n-(n-1)c_{n-1}=\mu c_n+c_{n-1}$, or
$$(4t^2-\mu^2)(n+1)c_{n+1}=(2n+1)\mu\,c_n+n\,c_{n-1}.$$
In terms of these coefficients $T_n=-(-\sigma)^nM_nc_{n-2}/[n(n-1)]$.

## Where the series fails

In each of the following cases (A) remains exact.

*Remark 4 (the series cannot see distant states).* Let $M_1=0$. Two spectra that agree on the window $I$ have the same $T_n$ for all $n$, but their biases can differ through the tail when $\tilde\delta$ reaches beyond $|y|=d/\sigma$. For FD, since the bias is linear in $g$, adding a level $\varepsilon_1$ of weight $w$ outside $I$ changes the bias by $-\sigma w\ln(1+e^{-|\varepsilon_1-\mu|/\sigma})\neq0$ (Remark 7) and leaves every $T_n$ unchanged. The series fixes the bias only up to terms smaller than any power of $\sigma$, even when it converges.

*Remark 5 (divergence).* Take the chain at $\mu=-t$, at the distance $D=t$ from the lower band edge, and measure energies in units of $t$. The recurrence becomes $3(n+1)c_{n+1}=-(2n+1)c_n+nc_{n-1}$. By induction $c_n$ has the sign $(-1)^n$, and the ratios $\rho_n=|c_{n+1}/c_n|$ obey $\rho_n=[(2n+1)+n/\rho_{n-1}]/[3(n+1)]$. Dropping the second term gives $\rho_n\ge\tfrac13$, so $|c_n|\ge c_03^{-n}$. For FD and even $n$, $T_n=-2\eta(n)(n-2)!\,\sigma^nc_{n-2}$, which is negative and grows without limit for every $\sigma>0$. The series diverges. To locate the smallest term, note that $\rho_n\ge(2n+1)/(3n+3)\ge0.6$ for $n\ge4$. On this range the map $\rho_{n-1}\mapsto\rho_n$ has a slope of modulus below $1/(3\cdot0.36)<1$, so it contracts and the ratios approach the positive root of $3\rho=2+1/\rho$, which is $\rho=1=t/D$. The ansatz $\rho_n\approx1-\alpha/n$ gives, at order $n^0$, $3-3\alpha=1+\alpha$, so $\alpha=\tfrac12$ and $|c_n|\propto n^{-1/2}$ at large $n$. With $\eta\to1$,
$$\frac{T_{n+2}}{T_n}\approx n(n-1)\sqrt{\frac{n-2}{n}}\;\frac{\sigma^2}{D^2},$$
which passes one slightly above $n=D/\sigma$. For Gaussian smearing $M_{n+2}/M_n=(n+1)/2$, the ratio at large $n$ is about $n\sigma^2/(2D^2)$, and the terms grow only beyond $n\approx2D^2/\sigma^2$.

*Remark 6 (band edge).* Let $\mu=-2t$ and $h=\varepsilon+2t>0$. Then $4t^2-\varepsilon^2=h(4t-h)$ and $g=C[h^{-1/2}+h^{1/2}/(8t)+\dots]$ with $C=1/(\pi\sqrt t)$. Two integrations give $N_0=C[2h^{1/2}+h^{3/2}/(12t)+\dots]$ and $\Omega_0=-C[\tfrac43h^{3/2}+h^{5/2}/(30t)+\dots]$, while $\Omega_0=0$ for $h\le0$. In (A) $h=-\sigma y$, so only $y<0$ contributes, and the region far from the edge is again a tail. With the half-moments $H_\nu=\int_{-\infty}^0\tilde\delta(y)(-y)^\nu dy$,
$$\Omega_\sigma-\Omega_0=-\frac{4C}{3}\sigma^{3/2}H_{3/2}\Big[1+\frac{\sigma}{40t}\frac{H_{5/2}}{H_{3/2}}+O(\sigma^2)\Big].$$
The power $3/2$ is set by the singularity, and vanishing integer moments do not remove it. With $\int_0^\infty y^\nu e^{-y^2}dy=\tfrac12\Gamma(\tfrac{\nu+1}2)$ and $\Gamma(w+1)=w\Gamma(w)$, the MP1 half-moments are $H^{\rm MP1}_\nu=(\tfrac32-\tfrac{\nu+1}2)H^{\rm Gauss}_\nu$. Hence $H^{\rm MP1}_{3/2}=\tfrac14H^{\rm Gauss}_{3/2}>0$ and $H_{5/2}^{\rm MP1}<0$.

*Remark 7 (gap or coarse mesh).* If $g=0$ on $I$ and $M_1=0$, all $T_n$ and the first term of the bound vanish, and the bias is pure tail. For FD it is known in closed form. By Lemma 1, $(xf+s)'=f$, and $xf+s$ vanishes at $-\infty$, so one state contributes $-\sigma\int_{-\infty}^xf=-\sigma\ln(1+e^x)$. Since $\ln(1+e^x)=(x)_++\ln(1+e^{-|x|})$, levels $\varepsilon_i$ with weights $w_i$ give
$$\Omega_\sigma-\Omega_0=-\sigma\sum_iw_i\ln\!\big(1+e^{-|\varepsilon_i-\mu|/\sigma}\big)\approx-\sigma\sum_iw_i\,e^{-|\varepsilon_i-\mu|/\sigma},$$
where each term of the last form has the relative error $\tfrac12e^{-|\varepsilon_i-\mu|/\sigma}$ at leading order. A $k$ sum obeys (B) with the continuum density of states only to the extent that it is converged at the given $\sigma$.

## Worked example

The parameters are round model values: $t=1$ eV, $\mu_0=-1$ eV and $\sigma=0.1$ eV, which for FD is a temperature of 1160.5 K. The smeared quantities come from the definitions of $N_\sigma$, $E_\sigma$, $S_\sigma$, summed over 12000 $k$ points. The numerical check performs these sums and the tests named below; one test requires $\Omega_\sigma$ at $\sigma=0.02$ eV to change by less than $10^{-14}$ eV on a shifted mesh about twice as dense.

**Zero width.** $\cos k_F=\tfrac12$ gives $k_F=\pi/3=1.047198$ and $N_0=0.666667$. Then $E_0=-(4t/\pi)\sin k_F=-1.102658$ eV and $\Omega_0=E_0-\mu_0N_0=-1.102658+0.666667=-0.435991$ eV. The density of states is $g=2/(\pi\sqrt3)=0.367553$ eV$^{-1}$. The recurrence gives $c_1=-c_0/3$, $c_2=(c_0+c_0)/6=c_0/3$, $c_3=-(\tfrac53+\tfrac23)c_0/9=-7c_0/27$ and $c_4=(\tfrac{49}{27}+1)c_0/12=19c_0/81$, so $g'=-0.122518$, $g''=0.245035$, $g'''=-0.571748$, $g''''=2.069185$ in the corresponding powers of eV.

**The convolution.** At $\sigma=0.5$ eV the lower band edge lies only $2\sigma$ below $\mu_0$, so the broadening samples $\Omega_0$ well outside any window on which $g$ is smooth, and the check concerns (A) alone. The $k$ sum and the quadrature of (A) both give $-0.596551770$ eV for FD, $-0.459584280$ eV for Gaussian, $-0.435209389$ eV for MP1, $-0.431568891$ eV for MV and $-0.308026072$ eV for the shifted Gaussian. The test demands agreement within $10^{-10}$ eV, at this width and at 0.1 eV. The two positive centred functions lie below $\Omega_0$, as Remark 2 requires, and MP1 and MV lie above it.

**The series at $\sigma=0.1$ eV.** For FD,
$$T_2=-\frac{0.01\times3.28987\times0.367553}{2}=-6.0460\ \text{meV},\qquad T_4=-\frac{10^{-4}\times45.45758\times0.245035}{24}=-0.04641\ \text{meV},$$
$$T_6=-\frac{10^{-6}\times1419.19\times2.069185}{720}=-0.00408\ \text{meV},$$
where the products are in eV before conversion. For MV the first term is odd, $T_3=+\sigma^3M_3g'/6=10^{-3}(-0.70711)(-0.122518)/6=+0.01444$ meV, and its sign is physical: with the opposite convention for $x$ and the same occupation, $M_3$ and the factor $(-\sigma)^3$ both change sign and $T_3$ is unchanged. Keeping the formula for $\tilde\delta$ while reversing $x$ gives a different smearing, with negative occupations and $T_3$ of the opposite sign. For MP1, $T_4=-10^{-4}(-0.75)(0.245035)/24=+0.000766$ meV. For the shifted Gaussian, $T_1=0.1\times0.5\times0.666667=33.333$ meV. All entries below are in meV.

| scheme | first term | $T_1+\dots+T_6$ | $k$-sum bias |
|---|---|---|---|
| FD | −6.045998 | −6.096488 | −6.098140 |
| Gaussian | −0.918881 | −0.919653 | −0.919653 |
| MP1 | 0.000766 | 0.000777 | 0.000777 |
| MV | 0.014439 | 0.016201 | 0.016207 |
| shifted | 33.333333 | 31.935413 | 31.935411 |

The first term alone misses the $k$-sum bias by 0.9 % of that bias for FD and by 11 % for MV, where $T_4=0.001531$ meV is only one power of $\sigma$ below $T_3$. Equal $\sigma$ does not mean equal smoothing: the root of $M_2$ is $\sqrt{3.28987/0.5}\approx2.6$ times larger for FD than for the Gaussian. The order-by-order test is made at $\sigma=0.05$ eV: after each of the first three non-zero terms the remainder must be below 1.5 times the next term plus a rounding floor of $10^{-14}$ eV, and this tolerance must itself be below 15 % of the last term kept. The series for $N_\sigma$ and $-\sigma S_\sigma$ are tested there through $n=8$, and the two derivative relations of Corollary 1 by finite differences at $\sigma=0.1$ eV.

**The remainder bound.** For $p=4$ and $d=0.5$ eV, $\sup_I|g'''|=6.667$ eV$^{-4}$. The actual remainders and their bounds are $R_4=-5.73\times10^{-3}$ meV against $0.139$ meV for FD, $-5.47\times10^{-6}$ against $6.27\times10^{-4}$ meV for Gaussian, $1.10\times10^{-5}$ against $1.05\times10^{-3}$ meV for MP1 and $2.37\times10^{-4}$ against $2.56\times10^{-3}$ meV for MV. The bound holds in every case and is loose. The proof gives away accuracy by using the supremum 6.667 in place of $|g'''(\mu_0)|=0.572$, and by using $A_5$ although $M_5=0$ for the even functions.

**Divergence for FD.** Here $D/\sigma=10$. The estimate of Remark 5 gives $T_{12}/T_{10}\approx90\sqrt{0.8}\times0.01=0.80$ and $T_{14}/T_{12}\approx132\sqrt{10/12}\times0.01=1.20$. The computed terms $T_{10},T_{12},T_{14}=-5.00,-4.04,-4.89\times10^{-4}$ meV have the ratios 0.81 and 1.21, and the smallest term is $n=12$. Beyond it the terms grow to $T_{20}=-5.36\times10^{-3}$ meV and $T_{40}=-3.0\times10^3$ eV. The error of the partial sum, bias minus sum, is $-1.65\times10^{-3}$ meV after $n=6$, $-1.33\times10^{-4}$ meV after $n=10$, $+2.71\times10^{-4}$ meV after $n=12$ and $+8.81\times10^{-3}$ meV after $n=20$. In this example the best error is about a third of the smallest term; the test asks for less than twice that term, and no general statement of this kind has been proved here. For the Gaussian the turning point lies near $n=2D^2/\sigma^2=200$, far beyond the orders used.

**Fixed $N=2/3$.** For FD the leading shift is $\delta\mu=-M_2\sigma^2g'/(2g)=3.28987\times0.01/6=5.483$ meV, and the solved value is 5.789 meV. The free energy lies $-6.09191$ meV from $E_0$, which is $6.227\times10^{-3}$ meV above $\Delta=-6.09814$ meV. The leading formula $M_2^2\sigma^4g'^2/(8g)$ gives $5.525\times10^{-3}$ meV, so the computed extra term exceeds it by 12.7 % of the formula value. The next order accounts for most of this. Relative to the leading formula there are three corrections of order $\sigma^2$. The term $-M_4\sigma^4g'''/24$ in $\Delta'$ enters twice and gives $2M_4g'''/(12M_2g')=2\times25.990/4.8368=10.75$. The term $\tfrac12\Delta''\delta\mu^2$, with $\Delta''=-\tfrac12M_2\sigma^2g''$ and divided by $\tfrac12g\,\delta\mu^2$, gives $-M_2g''/(2g)=-1.10$. The term $-\tfrac16g'\delta\mu^3$ gives $-g'\delta\mu/(3g\sigma^2)=0.5483/9=0.06$. The sum is $9.71\,(\sigma/\text{eV})^2$. At $\sigma=0.02$ eV this predicts a relative excess of 0.0039, and the computed ratio is $8.8749/8.8402=1.0039$. At $\sigma=0.1$ eV it predicts 0.097 of the observed 0.127, the rest being of higher order. The tests of $\delta\mu$ and of the extra term are made at $\sigma=0.02$ eV with a tolerance of 1 %, for FD and Gaussian smearing.

In the mean-field model with $U=2$ eV and $\mu=\mu_0+UN_0=0.333333$ eV, so that $m_0=\mu_0$, the extra term is multiplied by $Ug/(1+Ug)=0.735106/1.735106=0.4237$, from $5.525\times10^{-3}$ to $2.341\times10^{-3}$ meV. The computed value is $2.656\times10^{-3}$ meV at $\sigma=0.1$ eV; at $\sigma=0.02$ eV it is $3.761\times10^{-6}$ meV against $3.745\times10^{-6}$ meV from the formula, within the 1 % of the test.

The three candidate energies at $\sigma=0.1$ eV, relative to $E_0$ and in meV, are:

| scheme | $F-E_0$ | $E-E_0$ | extrapolated |
|---|---|---|---|
| FD | −6.09191 | 6.19617 | 0.05213 |
| Gaussian | −0.91952 | 0.92082 | 0.00065 |
| MP1 | 0.00078 | −0.00235 | −0.00001 |
| MV | 0.01621 | −0.03447 | −0.00068 |

The ratios $(E-E_0)/(F-E_0)$ are close to $1-n=-1,-1,-3,-2$. For FD the extrapolation is $(6.19617-6.09191)/2=0.05213$ meV. For MV it is $(-0.03447+2\times0.01621)/3=-0.00068$ meV, and Corollary 3 gives $-\tfrac13T_4-\tfrac23T_5-T_6=-0.000510-0.000135-0.000029=-0.00067$ meV, without the fixed-$N$ term $\tfrac12g\,\delta\mu^2\approx2\times10^{-6}$ meV for $\delta\mu=-0.0907$ meV and without higher orders. The powers of $\sigma$ measured between 0.04 and 0.02 eV are 2.001, 2.000, 4.002, 3.032 for $F-E_0$ and 4.032, 4.002, 6.009, 4.081 for the extrapolated energy, each tested to lie within 0.15 of the predicted integer. The relation $dF/d\sigma=-S$ is tested by finite differences.

**Band edge.** At $\mu=-2$ eV and $\sigma=0.01$ eV, with $C=0.318310$ eV$^{-1/2}$, the FD law is $-\tfrac43\times0.318310\times10^{-3}\times1.01714=-0.43169$ meV, and the $k$ sum gives $-0.43200$ meV, larger in modulus by 0.07 % of the law. The Gaussian values are $-0.10852$ and $-0.10855$ meV, the MV values $-0.05852$ and $-0.05853$ meV. For MP1 the half-moment 0.06392 is a quarter of the Gaussian 0.25569, the law gives $-0.027130$ meV and the sum $-0.027123$ meV; the modulus falls below the law because $H_{5/2}^{\rm MP1}<0$. The measured powers lie between 1.4996 and 1.5010. At the edge MP1 gains only a factor of four over Gaussian smearing, and its bias at $\sigma=0.01$ eV is about 35 times its bias inside the band at the ten times larger width.

**Six-point mesh.** The levels are $-2,-1,-1,1,1,2$ eV with weights $w_i=\tfrac13$, and $\mu=0$ lies between them, with $\Omega_0=-\tfrac13(2+1+1)=-1.333333$ eV. The convolution passes its test on this discrete spectrum at $\sigma=0.5$ eV for all five functions. For FD at $\sigma=0.1$ eV the exponential law gives $-0.1\times\tfrac13(4e^{-10}+2e^{-20})=-6.0535\times10^{-3}$ meV and the sum gives $-6.0533\times10^{-3}$ meV; the difference is the second-order term $+\tfrac12\times0.1\times\tfrac43e^{-20}$ eV of the logarithm. Halving $\sigma$ brings the bias to $-1.3741\times10^{-7}$ meV, a fall by $4.4\times10^4\approx2e^{10}$. On the dense mesh the same halving changes it from $-5.2514$ to $-1.3099$ meV, a factor of four, near $T_2=-\tfrac12\times0.01\times3.28987\times0.318310=-5.236$ meV at $\sigma=0.1$ eV with $g(0)=1/(\pi t)$. For Gaussian, MP1 and MV smearing at $\sigma=0.1$ eV the test bounds the modulus of the six-point bias by $10^{-14}$ eV. The small bias does not make the coarse calculation accurate: the infinite chain has $\Omega_0(0)=-4t/\pi=-4\times0.318310=-1.27324$ eV, so the six-point value is 60 meV too low, a sampling error about which the theorem says nothing.

## Computed values

```
t = 1.0 eV, mu0 = -1.0 eV, sigma = 0.1 eV (= 1160.5 K for FD), k points = 12000
kF = 1.047198 rad/site, N0 = 0.666667 e/site
E0 = -1.102658 eV, Omega0 = -0.435991 eV
g,g',g'',g''',g'''' (eV^-1..eV^-5) = 0.367553 -0.122518 0.245035 -0.571748 2.069185
M1..M6 FD (pure numbers): 0.00000 3.28987 0.00000 45.45758 0.00000 1419.19357
M1..M6 Gauss (pure numbers): 0.00000 0.50000 0.00000 0.75000 0.00000 1.87500
M1..M6 MP1 (pure numbers): 0.00000 0.00000 0.00000 -0.75000 0.00000 -3.75000
M1..M6 MV (pure numbers): 0.00000 0.00000 -0.70711 -1.50000 -4.24264 -10.00000
M1..M6 shiftG (pure numbers): 0.50000 0.75000 0.87500 1.56250 2.53125 5.17188
sigma=0.5 eV FD: k-sum -0.596551770 eV, convolution -0.596551770 eV
sigma=0.5 eV Gauss: k-sum -0.459584280 eV, convolution -0.459584280 eV
sigma=0.5 eV MP1: k-sum -0.435209389 eV, convolution -0.435209389 eV
sigma=0.5 eV MV: k-sum -0.431568891 eV, convolution -0.431568891 eV
sigma=0.5 eV shiftG: k-sum -0.308026072 eV, convolution -0.308026072 eV
window d = 0.5 eV, sup|g'''| = 6.66720 eV^-4
FD T1..T6 (meV): 0.000000 -6.045998 0.000000 -0.046411 0.000000 -0.004079
FD bias -6.098140 meV, sum T1..T6 -6.096488 meV, R4 -5.73e-03 meV, bound 1.39e-01 meV
Gauss T1..T6 (meV): 0.000000 -0.918881 0.000000 -0.000766 0.000000 -0.000005
Gauss bias -0.919653 meV, sum T1..T6 -0.919653 meV, R4 -5.47e-06 meV, bound 6.27e-04 meV
MP1 T1..T6 (meV): 0.000000 0.000000 0.000000 0.000766 0.000000 0.000011
MP1 bias 0.000777 meV, sum T1..T6 0.000777 meV, R4 1.10e-05 meV, bound 1.05e-03 meV
MV T1..T6 (meV): 0.000000 0.000000 0.014439 0.001531 0.000202 0.000029
MV bias 0.016207 meV, sum T1..T6 0.016201 meV, R4 2.37e-04 meV, bound 2.56e-03 meV
shiftG T1..T6 (meV): 33.333333 -1.378322 -0.017867 -0.001595 -0.000121 -0.000015
shiftG bias 31.935411 meV, sum T1..T6 31.935413 meV, R4 -1.38e-04 meV, bound 1.51e-03 meV
FD: edge distance D = 1.0 eV, smallest term at n = 12, T40 = -3.032e+03 eV
FD T8..T20 (meV): -1.02e-03 -5.00e-04 -4.04e-04 -4.89e-04 -8.26e-04 -1.86e-03 -5.36e-03
FD error after n=6..20 (meV): -1.65e-03 -6.33e-04 -1.33e-04 2.71e-04 7.60e-04 1.59e-03 3.44e-03 8.81e-03
mean field: U = 2.0 eV, mu = 0.333333 eV
FD sigma=0.02 eV: dmu 0.21971 meV (leading 0.21932 meV)
  extra fixed-N 8.8749e-06 (formula 8.8402e-06), extra U 3.7609e-06 (formula 3.7453e-06) meV
FD sigma=0.1 eV: dmu 5.78900 meV (leading 5.48311 meV)
  extra fixed-N 6.2270e-03 (formula 5.5251e-03), extra U 2.6555e-03 (formula 2.3408e-03) meV
fixed N FD: dmu 5.78900, F-E0 -6.09191, E-E0 6.19617, extrap-E0 0.05213 meV
  power of sigma (0.04 vs 0.02 eV): F-E0 2.001, extrapolated 4.032
fixed N Gauss: dmu 0.83697, F-E0 -0.91952, E-E0 0.92082, extrap-E0 0.00065 meV
  power of sigma (0.04 vs 0.02 eV): F-E0 2.000, extrapolated 4.002
fixed N MP1: dmu -0.00500, F-E0 0.00078, E-E0 -0.00235, extrap-E0 -0.00001 meV
  power of sigma (0.04 vs 0.02 eV): F-E0 4.002, extrapolated 6.009
fixed N MV: dmu -0.09074, F-E0 0.01621, E-E0 -0.03447, extrap-E0 -0.00068 meV
  power of sigma (0.04 vs 0.02 eV): F-E0 3.032, extrapolated 4.081
band edge: mu = -2.0 eV, sigma = 0.01 eV, C = 0.318310 eV^-1/2
edge FD: half-moment 1.01714, bias -0.431995 meV, law -0.431688 meV, power 1.5010
edge Gauss: half-moment 0.25569, bias -0.108546 meV, law -0.108519 meV, power 1.5004
edge MP1: half-moment 0.06392, bias -0.027123 meV, law -0.027130 meV, power 1.4996
edge MV: half-moment 0.13789, bias -0.058533 meV, law -0.058521 meV, power 1.5003
6-point mesh levels (eV): -2.000 -1.000 -1.000 1.000 1.000 2.000, Omega0(mu=0) = -1.333333 eV
gap FD sigma=0.1 eV: bias -6.0533e-03 meV, law -6.0535e-03 meV, dense mesh -5.2514 meV
gap FD sigma=0.05 eV: bias -1.3741e-07 meV, law -1.3741e-07 meV, dense mesh -1.3099 meV
```
